# Choosing finite-difference steps for Raman tensors from forces or polarizabilities: verification in Python

The molecular numbers use the small basis 6-31G, so they illustrate the point and are not converged values.

```python
"""
Result under test: for a variational energy W(u, F), the Raman tensor obeys
    d alpha_ij / d u  =  d^2 f / (d F_i d F_j)   at F = 0,
with u a nuclear coordinate, F a static uniform field, f = -dW/du the force,
alpha the polarizability.  Optimal finite steps under SCF noise are tested too.
System: linear O-Si-O molecule on the z axis, restricted Hartree-Fock / 6-31G.
R = bond length, u = displacement of the oxygen at +R.  Hartree atomic units.
gamma' = d^4 f / dF_z^4,  alpha''' = d^3 alpha_zz / du^3.
"""
import numpy as np
from scipy import constants, linalg, optimize
from pyscf import ao2mo, gto
from pyscf import scf as pyscf_scf

N_OCC = 15
ZERO = np.zeros(3)
EX, EZ = np.array([1.0, 0, 0]), np.array([0, 0, 1.0])
rng = np.random.default_rng(7)


def molecule(R, shift=ZERO):
    moved = [float(c) for c in np.array([0, 0, R]) + shift]
    return gto.M(atom=[("O", (0.0, 0.0, -float(R))), ("Si", (0.0, 0.0, 0.0)),
                       ("O", moved)], basis="6-31g", unit="Bohr", verbose=0)


def integrals(R, shift=ZERO):
    """Overlap, core Hamiltonian, position, two-electron matrix,
    nuclear repulsion, nuclear dipole."""
    mol = molecule(R, shift)
    n = mol.nao
    eri = ao2mo.restore(1, mol.intor("int2e", aosym="s8"), n)
    two = (eri - 0.5 * eri.transpose(0, 2, 1, 3)).reshape(n * n, n * n)
    core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    return [mol.intor("int1e_ovlp"), core, mol.intor("int1e_r"), two,
            mol.energy_nuc(), mol.atom_charges() @ mol.atom_coords()]


def first_difference(v, step):
    """Fourth-order first derivative from values at -2, -1, 1, 2 steps."""
    return (v[0] - 8 * v[1] + 8 * v[2] - v[3]) / (12 * step)


def second_difference(v, step):
    """Fourth-order second derivative from values at -2..2 steps."""
    return (-v[0] + 16*v[1] - 30*v[2] + 16*v[3] - v[4]) / (12 * step**2)


def integral_derivative(R, axis, step=0.005):
    sets = [integrals(R, k * step * axis) for k in (-2, -1, 1, 2)]
    return [first_difference(parts, step) for parts in zip(*sets)]


def solve_hf(system, field, start, tol=1e-10):
    """SCF from occupied orbitals 'start'; stops at max |commutator| < tol."""
    S, core, position, two, repulsion, nuclear_dipole = system
    h = core + np.tensordot(field, position, axes=1)
    s, U = linalg.eigh(S)
    X = (U / np.sqrt(s)) @ U.T
    L = linalg.cholesky(start.T @ S @ start, lower=True)
    C = linalg.solve_triangular(L, start.T, lower=True).T
    focks, errors = [], []
    for _ in range(150):
        D = 2 * C @ C.T
        fock = h + (two @ D.ravel()).reshape(h.shape)
        FDS = fock @ D @ S
        error = X @ (FDS - FDS.T) @ X
        if np.abs(error).max() < tol:
            break
        focks = (focks + [fock])[-8:]
        errors = (errors + [error.ravel()])[-8:]
        E = np.array(errors)
        norms = np.linalg.norm(E, axis=1)
        E = E / norms[:, None]
        w = norms.min() / norms
        c = w * np.linalg.solve(E @ E.T + 1e-12 * np.eye(len(w)), w)
        c /= c.sum()
        mixed = sum(a * f for a, f in zip(c, focks))
        C = X @ linalg.eigh(X @ mixed @ X)[1][:, :N_OCC]
    else:
        raise RuntimeError("SCF not converged")
    energy = 0.5 * np.sum(D * (h + fock)) + repulsion - field @ nuclear_dipole
    dipole = nuclear_dipole - np.tensordot(position, D, axes=2)
    return dict(C=C, D=D, fock=fock, energy=energy, dipole=dipole, field=field)


def force(state, derivative):
    """Full force -dW/du, including the moving-basis overlap term."""
    dS, dcore, dposition, dtwo, drepulsion, dnuclear = derivative
    D, field = state["D"], state["field"]
    weighted = 0.5 * D @ state["fock"] @ D
    slope = np.sum(D * (dcore + np.tensordot(field, dposition, axes=1)))
    slope += 0.5 * D.ravel() @ (dtwo @ D.ravel()) - np.sum(weighted * dS)
    return -(slope + drepulsion - field @ dnuclear)


def polarizability(system, start):
    """Coupled-perturbed Hartree-Fock: no finite field is used."""
    state = solve_hf(system, ZERO, start)
    S, _, position, two, _, _ = system
    eps, C = linalg.eigh(state["fock"], S)
    occ, vir = C[:, :N_OCC], C[:, N_OCC:]
    n = len(S)
    pair = np.einsum("ma,ni->mnai", vir, occ).reshape(n, n, -1)
    pair = (pair + pair.transpose(1, 0, 2)).reshape(n * n, -1)
    gaps = (eps[N_OCC:, None] - eps[None, :N_OCC]).ravel()
    hessian = np.diag(gaps) + pair.T @ (two @ pair)
    m = (vir.T @ position @ occ).reshape(3, -1)
    return 4 * m @ np.linalg.solve(hessian, m.T)


# ---- equilibrium geometry at this level of theory
guess = pyscf_scf.RHF(molecule(2.87)).run(conv_tol=1e-10)
assert guess.converged
C_guess = guess.mo_coeff[:, :N_OCC]


def axial_force(R):
    return force(solve_hf(integrals(R), ZERO, C_guess),
                 integral_derivative(R, EZ))


R = round(float(optimize.newton(axial_force, 2.85, x1=2.90, tol=1e-4)), 4)
system = integrals(R)
d_z, d_x = integral_derivative(R, EZ), integral_derivative(R, EX)
rest = solve_hf(system, ZERO, C_guess)
C0 = rest["C"]
residual_force = force(rest, d_z)
assert abs(residual_force) < 1e-3

# ---- force formula against energy differences, in a nonzero field
h = 0.02
moved_z = [integrals(R, k * h * EZ) for k in (-2, -1, 1, 2)]
test_field = np.array([0.01, 0.0, 0.02])
energies = [solve_hf(s, test_field, C0)["energy"] for s in moved_z]
force_energy = -first_difference(energies, h)
force_direct = force(solve_hf(system, test_field, C0), d_z)
assert abs(force_energy - force_direct) < 2e-6

# ---- polarizability route (linear response, then displacement derivative)
alpha0 = polarizability(system, C0)
alphas = [polarizability(s, C0) for s in moved_z]
raman_alpha = first_difference(alphas, h)
alpha3 = (alphas[3] - 2*alphas[2] + 2*alphas[1] - alphas[0])[2, 2] / (2*h**3)
raman_alpha_x = first_difference(
    [polarizability(integrals(R, k * h * EX), C0) for k in (-2, -1, 1, 2)], h)
stretch = first_difference(
    [polarizability(integrals(R + k * h), C0) for k in (-2, -1, 1, 2)], h)
assert np.allclose(stretch, 2 * raman_alpha, atol=1e-3)

# ---- force route (second field derivatives); same runs serve all coordinates
e = 0.006
directions = {"x": EX, "z": EZ, "xz": (EX + EZ) / np.sqrt(2)}
runs = {name: [solve_hf(system, k * e * n, C0) for k in range(-2, 3)]
        for name, n in directions.items()}
second_z = {name: second_difference([force(s, d_z) for s in r], e)
            for name, r in runs.items()}
second_x = {name: second_difference([force(s, d_x) for s in r], e)
            for name, r in runs.items()}
raman_xz_force = second_x["xz"] - 0.5 * (second_x["x"] + second_x["z"])
assert abs(second_z["z"] - raman_alpha[2, 2]) < 1e-3
assert abs(second_z["x"] - raman_alpha[0, 0]) < 1e-3
assert abs(raman_xz_force - raman_alpha_x[0, 2]) < 1e-3
rotation_value = (alpha0[2, 2] - alpha0[0, 0]) / (2 * R)
assert abs(raman_xz_force - rotation_value) < 1e-3

# ---- gamma' from forces and, independently, from dipoles
f_z = [force(s, d_z) for s in runs["z"]]
gamma_force = (f_z[0] - 4*f_z[1] + 6*f_z[2] - 4*f_z[3] + f_z[4]) / e**4


def third_dipole_derivative(s):
    m = [solve_hf(s, k * e * EZ, C0)["dipole"][2] for k in (-2, -1, 1, 2)]
    return (m[3] - 2 * m[2] + 2 * m[1] - m[0]) / (2 * e**3)


gamma_dipole = (third_dipole_derivative(moved_z[2])
                - third_dipole_derivative(moved_z[1])) / (2 * h)
assert abs(gamma_force / gamma_dipole - 1) < 0.05

# ---- truncation errors of the two practical stencils
reference = raman_alpha[2, 2]
E_big, h_big = 2 * e, 0.1
trunc_force = (f_z[4] - 2 * f_z[2] + f_z[0]) / E_big**2 - reference
trunc_force_law = gamma_force * E_big**2 / 12
assert abs(trunc_force / trunc_force_law - 1) < 0.1


def mixed_difference(up_plus, up_minus, down_plus, down_minus, step, E):
    return (up_plus - up_minus - down_plus + down_minus) / (4 * step * E)


far = [integrals(R, s * h_big * EZ) for s in (1, -1)]
far_alpha = [polarizability(s, C0)[2, 2] for s in far]
trunc_alpha = (far_alpha[0] - far_alpha[1]) / (2 * h_big) - reference
trunc_alpha_law = alpha3 * h_big**2 / 6
assert abs(trunc_alpha - trunc_alpha_law) < 0.1*abs(trunc_alpha_law) + 3e-4
far_dipoles = [solve_hf(s, sign * E_big * EZ, C0)["dipole"][2]
               for s in far for sign in (1, -1)]
trunc_mixed = mixed_difference(*far_dipoles, h_big, E_big) - reference
trunc_mixed_law = gamma_force * E_big**2 / 6 + trunc_alpha_law
assert abs(trunc_mixed - trunc_mixed_law) < 0.1 * (
    abs(gamma_force) * E_big**2 / 6 + abs(trunc_alpha_law)) + 3e-4

# ---- orbital error: first order in the force, second order in the energy
kick = rng.normal(size=C0.shape)
kicked = [solve_hf(system, ZERO, C0 + s * kick, tol=np.inf)
          for s in (1e-4, 5e-5)]
ratio_force = ((force(kicked[0], d_z) - residual_force)
               / (force(kicked[1], d_z) - residual_force))
ratio_energy = ((kicked[0]["energy"] - rest["energy"])
                / (kicked[1]["energy"] - rest["energy"]))
assert abs(ratio_force - 2) < 0.1 and abs(ratio_energy - 4) < 0.1

# ---- SCF noise from randomly perturbed converged orbitals, loose threshold
TAU, COUNT = 1e-6, 20


def noisy_states(s, field, count=COUNT):
    tight = solve_hf(s, field, C0)["C"]
    return [solve_hf(s, field, tight + 0.01 * rng.normal(size=tight.shape),
                     tol=TAU) for _ in range(count)]


def noisy_forces(field):
    return np.array([force(s, d_z) for s in noisy_states(system, field)])


pool = noisy_states(system, ZERO, 40)
sigma_f = np.std([force(s, d_z) for s in pool])
sigma_mu = np.std([s["dipole"][2] for s in pool])


def model_force(E):
    return np.hypot(gamma_force * E**2 / 12, np.sqrt(6) * sigma_f / E**2)


E_opt = (12 * np.sqrt(6) * sigma_f / abs(gamma_force))**0.25
best_force = np.sqrt(sigma_f * abs(gamma_force) / np.sqrt(6))
search = optimize.minimize_scalar(lambda q: np.log(model_force(np.exp(q))),
                                  bounds=(-12, 0), method="bounded",
                                  options={"xatol": 1e-8})
assert abs(np.exp(search.x) / E_opt - 1) < 1e-3
assert abs(np.exp(search.fun) / best_force - 1) < 1e-5

f_zero = noisy_forces(ZERO)
scan = []
for scale in (0.5, 1.0, 2.0):
    E = scale * E_opt
    estimate = (noisy_forces(E*EZ) - 2*f_zero + noisy_forces(-E*EZ)) / E**2
    sampled = np.sqrt(np.mean((estimate - reference)**2))
    scan.append((scale, E, model_force(E), sampled))
    assert 0.5 < sampled / model_force(E) < 2.0   # finite-sample scatter
assert scan[1][3] < min(scan[0][3], scan[2][3])

# ---- two-step optimum of the dipole route
A, B = abs(alpha3) / 6, abs(gamma_force) / 6
balance = 0.5 * np.sqrt(sigma_mu * np.sqrt(A * B))
h_mix, E_mix = np.sqrt(balance / A), np.sqrt(balance / B)
best_mixed = np.sqrt(2 * sigma_mu * np.sqrt(A * B))


def log_model_mixed(q):
    step, E = np.exp(q)
    return np.log(np.hypot(A * step**2 + B * E**2, sigma_mu / (2*step*E)))


search = optimize.minimize(log_model_mixed, [np.log(0.03), np.log(0.01)],
                           method="Nelder-Mead",
                           options={"xatol": 1e-7, "fatol": 1e-12,
                                    "maxiter": 2000})
assert np.allclose(np.exp(search.x), [h_mix, E_mix], rtol=1e-3)
assert abs(np.exp(search.fun) / best_mixed - 1) < 1e-5

near = [integrals(R, s * h_mix * EZ) for s in (1, -1)]
dipoles = [np.array([t["dipole"][2]
                     for t in noisy_states(s, sign * E_mix * EZ)])
           for s in near for sign in (1, -1)]
estimate = mixed_difference(*dipoles, h_mix, E_mix)
noise_mixed = np.std(estimate)
noise_mixed_law = sigma_mu / (2 * h_mix * E_mix)
rms_mixed = np.sqrt(np.mean((estimate - reference)**2))
assert 0.5 < noise_mixed / noise_mixed_law < 2.0   # finite-sample scatter
assert rms_mixed < 2 * best_mixed

# ---- restart trap: weak field, loose threshold, zero-field orbitals
E_trap, tau_trap = 1e-5, 1e-4
trap = [force(solve_hf(system, k * E_trap * EZ, C0, tol=tau_trap), d_z)
        for k in (-1, 0, 1)]
trap_value = (trap[2] - 2 * trap[1] + trap[0]) / E_trap**2
assert abs(trap_value) < 0.05 * abs(reference)

bohr = constants.physical_constants["Bohr radius"][0] * 1e10
print("SiO2 molecule, RHF/6-31G; basis functions:", len(system[0]))
print(f"bond length R = {R:.4f} bohr = {R*bohr:.4f} angstrom")
print(f"energy = {rest['energy']:.6f} hartree")
print(f"residual force on O = {residual_force:.2e} hartree/bohr")
print(f"force in test field (0.01,0,0.02) a.u.: formula {force_direct:.8f},"
      f" energy difference {force_energy:.8f} hartree/bohr")
print(f"alpha_zz = {alpha0[2,2]:.4f}, alpha_xx = {alpha0[0,0]:.4f} bohr^3")
print(f"steps for reference: displacement {h} bohr, field {e} a.u.")
print("Raman tensor of one O (bohr^2): polarizability route, force route")
print(f"  d alpha_zz/dz: {reference:.5f}, {second_z['z']:.5f}")
print(f"  d alpha_xx/dz: {raman_alpha[0,0]:.5f}, {second_z['x']:.5f}")
print(f"  d alpha_xz/dx: {raman_alpha_x[0,2]:.5f}, {raman_xz_force:.5f}")
print(f"  d alpha_xz/dx from rotation identity: {rotation_value:.5f}")
print(f"symmetric stretch d alpha/dR: zz {stretch[2,2]:.4f},"
      f" xx {stretch[0,0]:.4f} bohr^2")
print(f"  the same: zz {stretch[2,2]*bohr**2:.4f},"
      f" xx {stretch[0,0]*bohr**2:.4f} angstrom^2")
print(f"gamma' from forces {gamma_force:.1f}, from dipoles"
      f" {gamma_dipole:.1f} a.u.")
print(f"alpha''' = {alpha3:.4f} a.u.")
print(f"truncation tests at field {E_big} a.u., displacement {h_big} bohr"
      " (bohr^2): actual, leading law")
print(f"  force stencil: {trunc_force:.5f}, {trunc_force_law:.5f}")
print(f"  displacement only: {trunc_alpha:.5f}, {trunc_alpha_law:.5f}")
print(f"  dipole four-point stencil: {trunc_mixed:.5f},"
      f" {trunc_mixed_law:.5f}")
print(f"halving the orbital error divides force error by {ratio_force:.3f},"
      f" energy error by {ratio_energy:.3f}")
print(f"SCF threshold {TAU:.0e} hartree; sigma_f = {sigma_f:.3e}"
      f" hartree/bohr, sigma_mu = {sigma_mu:.3e} e bohr")
print(f"samples: {len(pool)} for sigma, {COUNT} per stencil test")
print(f"force route: optimal field {E_opt:.5f} a.u.,"
      f" predicted rms error {best_force:.5f} bohr^2")
print("  scale, field (a.u.), predicted rms, sampled rms (bohr^2)")
for row in scan:
    print("  %.1f  %.5f  %.5f  %.5f" % row)
print(f"dipole route: optimal displacement {h_mix:.5f} bohr,"
      f" field {E_mix:.5f} a.u.")
print(f"  safe predicted rms {best_mixed:.5f}, sampled rms"
      f" {rms_mixed:.5f} bohr^2")
print(f"  noise part: predicted {noise_mixed_law:.5f}, sampled"
      f" {noise_mixed:.5f} bohr^2")
print(f"restart trap: field {E_trap:.0e} a.u., threshold {tau_trap:.0e}"
      f" hartree gives {trap_value:.4f} bohr^2")
print("success")
```

Output:

```
SiO2 molecule, RHF/6-31G; basis functions: 31
bond length R = 2.9469 bohr = 1.5594 angstrom
energy = -438.468231 hartree
residual force on O = -8.39e-06 hartree/bohr
force in test field (0.01,0,0.02) a.u.: formula -0.00403427, energy difference -0.00403431 hartree/bohr
alpha_zz = 36.2901, alpha_xx = 13.5679 bohr^3
steps for reference: displacement 0.02 bohr, field 0.006 a.u.
Raman tensor of one O (bohr^2): polarizability route, force route
  d alpha_zz/dz: 16.76086, 16.76084
  d alpha_xx/dz: 3.67310, 3.67309
  d alpha_xz/dx: 3.85528, 3.85529
  d alpha_xz/dx from rotation identity: 3.85528
symmetric stretch d alpha/dR: zz 33.5217, xx 7.3462 bohr^2
  the same: zz 9.3870, xx 2.0571 angstrom^2
gamma' from forces 257.6, from dipoles 257.9 a.u.
alpha''' = 15.2053 a.u.
truncation tests at field 0.012 a.u., displacement 0.1 bohr (bohr^2): actual, leading law
  force stencil: 0.00307, 0.00309
  displacement only: 0.02415, 0.02534
  dipole four-point stencil: 0.02944, 0.03153
halving the orbital error divides force error by 1.972, energy error by 4.000
SCF threshold 1e-06 hartree; sigma_f = 5.268e-07 hartree/bohr, sigma_mu = 3.341e-06 e bohr
samples: 40 for sigma, 20 per stencil test
force route: optimal field 0.01566 a.u., predicted rms error 0.00744 bohr^2
  scale, field (a.u.), predicted rms, sampled rms (bohr^2)
  0.5  0.00783  0.02109  0.02059
  1.0  0.01566  0.00744  0.01031
  2.0  0.03132  0.02109  0.02241
dipole route: optimal displacement 0.03413 bohr, field 0.00829 a.u.
  safe predicted rms 0.00835, sampled rms 0.00675 bohr^2
  noise part: predicted 0.00590, sampled 0.00453 bohr^2
restart trap: field 1e-05 a.u., threshold 1e-04 hartree gives -0.0001 bohr^2
success
```
